# Why a metal alkyl without beta hydrogens can still decompose: test program

```python
"""
Result under test: removing beta hydrogens from a metal alkyl deletes one term
of k_total = sum(k_i). The lifetime grows by 1 + k_beta/k_rest, a finite factor,
because alpha abstraction, gamma activation and homolysis remain.
Symbols: H = activation enthalpy (eV), S = activation entropy (units of k_B),
k = first-order rate constant (1/s), T = temperature (K), share = k_i/k_rest.
Electronic energies: frozen-core MP2/6-31G(d), idealized geometries, HMg-R models.
Kinetic parameters are round model values, not data for one compound.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
KB = const.k / const.e
HARTREE = const.value("Hartree energy in eV")
CM = const.h * const.c * 100 / const.e / HARTREE
AMU = const.atomic_mass / const.m_e

# ---------- structures: tetrahedral carbons, staggered bonds, angstrom ----------
TET = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)


def build(alkyl, metal_carbon=2.10):
    """HMg-R; the first two atoms are Mg and its hydride."""
    atoms = [("Mg", metal_carbon * TET[0]),
             ("H", (metal_carbon + 1.72) * TET[0]),
             ("C", np.zeros(3)), ("H", 1.09 * TET[1]), ("H", 1.09 * TET[2])]
    if alkyl == "methyl":
        return atoms + [("H", 1.09 * TET[3])]
    c_beta = 1.54 * TET[3]
    atoms.append(("C", c_beta))
    for i in range(3):
        if alkyl == "ethyl":
            atoms.append(("H", c_beta - 1.09 * TET[i]))
        else:
            c_gamma = c_beta - 1.54 * TET[i]
            atoms.append(("C", c_gamma))
            atoms += [("H", c_gamma + 1.09 * TET[j]) for j in range(4) if j != i]
    return atoms


def hydrogen_shells(atoms):
    """Count H atoms by number of bonds from the metal, bonds found by distance."""
    radius = {"H": 0.36, "C": 0.77, "Mg": 1.35}
    n = len(atoms)
    depth = {0: 0}
    queue = [0]
    while queue:
        i = queue.pop(0)
        for j in range(n):
            limit = 1.15 * (radius[atoms[i][0]] + radius[atoms[j][0]])
            if j not in depth and np.linalg.norm(atoms[i][1] - atoms[j][1]) < limit:
                depth[j] = depth[i] + 1
                queue.append(j)
    assert len(depth) == n
    return [sum(atoms[j][0] == "H" and depth[j] == d for j in depth)
            for d in (2, 3, 4)]


counts = {r: hydrogen_shells(build(r)) for r in ("methyl", "ethyl", "neopentyl")}
assert counts["ethyl"] == [2, 3, 0]
assert counts["neopentyl"] == [2, 0, 9]
# label on the alpha carbon: the leaving alkyl keeps its D atoms and gains one atom
deuterium_alpha_route = counts["neopentyl"][0] + 1
deuterium_gamma_route = counts["neopentyl"][0]

# ---------- electronic energies ----------
spin_squares = []


def energy(atoms, spin=0):
    mol = gto.M(atom=[(s, tuple(x)) for s, x in atoms], basis="6-31g*",
                spin=spin, verbose=0)
    mf = scf.UHF(mol) if spin else scf.RHF(mol)
    mf.conv_tol = 1e-9
    mf.kernel()
    assert mf.converged
    if spin == 1:
        spin_squares.append(mf.spin_square()[0])
    core = sum({"Mg": 5, "C": 1, "H": 0}[s] for s, _ in atoms)
    return mp.MP2(mf, frozen=core).run().e_tot


e_hmg = energy(build("methyl")[:2], 1)
molecule_energy, radical_energy, bond = {}, {}, {}
for r in counts:
    atoms = build(r)
    molecule_energy[r] = energy(atoms)
    radical_energy[r] = energy(atoms[2:], 1)
    bond[r] = (e_hmg + radical_energy[r] - molecule_energy[r]) * HARTREE
e_far = energy(build("methyl", 30.0), 2)
far_error = (e_far - e_hmg - radical_energy["methyl"]) * HARTREE
assert abs(far_error) < 0.005
assert max(spin_squares) < 0.80

planar = [("C", np.zeros(3))] + [
    ("H", 1.08 * np.array([np.cos(a), np.sin(a), 0.0]))
    for a in 2 * np.pi * np.arange(3) / 3]
relaxation = (radical_energy["methyl"] - energy(planar, 1)) * HARTREE
ethylene = [("C", np.array([0, 0, s * 0.665])) for s in (-1, 1)]
ethylene += [("H", np.array([t * 1.09 * np.sin(np.radians(121.5)), 0,
                            s * (0.665 - 1.09 * np.cos(np.radians(121.5)))]))
             for s in (-1, 1) for t in (-1, 1)]
dihydride = [("Mg", np.zeros(3)), ("H", np.array([0, 0, 1.72])),
             ("H", np.array([0, 0, -1.72]))]
elimination = (energy(dihydride) + energy(ethylene)
               - molecule_energy["ethyl"]) * HARTREE
assert relaxation > 0
assert abs(bond["neopentyl"] - bond["ethyl"]) < 0.3
assert elimination < bond["ethyl"] - relaxation

# ---------- competing first-order routes ----------
routes = {"beta": (0.85, -3.0), "alpha": (1.15, -4.0),
          "gamma": (1.20, -5.0), "homolysis": (1.90, 8.0)}
remaining = ("alpha", "gamma", "homolysis")


def rate(name, T):
    H, S = routes[name]
    return const.k * T / const.h * np.exp(S - H / (KB * T))


def total(T):
    return sum(rate(r, T) for r in remaining)


def shares(T):
    return np.array([rate(r, T) for r in remaining]) / total(T)


T_test = 700.0
rng = np.random.default_rng(7)
clocks = np.array([rng.exponential(1 / rate(r, T_test), 200000) for r in remaining])
first = clocks.min(axis=0)
sampled = np.bincount(clocks.argmin(axis=0), minlength=3) / first.size
assert np.max(np.abs(sampled - shares(T_test))) < 0.005
assert abs(first.mean() * total(T_test) - 1) < 0.01
beta_clock = rng.exponential(1 / rate("beta", T_test), first.size)
sampled_gain = first.mean() / np.minimum(first, beta_clock).mean()
gain_test = 1 + rate("beta", T_test) / total(T_test)
assert abs(sampled_gain / gain_test - 1) < 0.015


def apparent(T):
    return shares(T) @ np.array([routes[r][0] for r in remaining]) + KB * T


b0, db = 1 / (KB * T_test), 1e-3
slope = -(np.log(total(1 / (KB * (b0 + db))))
          - np.log(total(1 / (KB * (b0 - db))))) / (2 * db)
assert abs(slope - apparent(T_test)) < 1e-5
T_cross = ((routes["homolysis"][0] - routes["alpha"][0])
           / (KB * (routes["homolysis"][1] - routes["alpha"][1])))
T_root = brentq(lambda T: np.log(rate("homolysis", T) / rate("alpha", T)), 400, 1200)
assert abs(T_cross - T_root) < 1e-4

# ---------- isotope effect of the label ----------
T_source, T_hot = 330.0, 500.0
stretch_cm, well_eV = 2900.0, 4.6
m_h = const.value("proton mass in u") + const.m_e / const.atomic_mass
m_d = const.value("deuteron mass in u") + const.m_e / const.atomic_mass
mu_h, mu_d = [12 * m / (12 + m) * AMU for m in (m_h, m_d)]
zero_shift = 0.5 * stretch_cm * (1 - np.sqrt(mu_h / mu_d))


def morse_zero_point(mu):
    depth = well_eV / HARTREE
    a = stretch_cm * CM * np.sqrt(mu_h / (2 * depth))
    x = np.linspace(-0.9, 2.5, 171)
    dx = x[1] - x[0]
    d = np.subtract.outer(np.arange(x.size), np.arange(x.size))
    safe = np.where(d == 0, 1, d)
    kinetic = np.where(d == 0, np.pi**2 / 3, 2.0 * (-1.0)**np.abs(d) / safe**2)
    ham = kinetic / (2 * mu * dx**2) + np.diag(depth * (1 - np.exp(-a * x))**2)
    return np.linalg.eigvalsh(ham)[0] / CM


morse_shift = morse_zero_point(mu_h) - morse_zero_point(mu_d)
assert abs(morse_shift / zero_shift - 1) < 0.04  # anharmonicity of the bond
kie = np.exp(zero_shift * CM * HARTREE / (KB * T_source))

# ---------- tunnelling through a symmetric Eckart barrier ----------
barrier = routes["alpha"][0] / HARTREE
freq_cm = 1200.0


def transmission(E, omega):
    top = np.sinh(2 * np.pi * np.sqrt(E * barrier) / omega)**2
    return top / (top + np.cosh(np.pi / 2 * np.sqrt(16 * (barrier / omega)**2 - 1))**2)


def tunnelling(omega, T):
    kt = KB * T / HARTREE
    E = np.linspace(0, 2.5 * barrier, 20001)
    f = transmission(E, omega) * np.exp((barrier - E) / kt) / kt
    return np.sum((f[1:] + f[:-1]) / 2) * (E[1] - E[0])


omega_h = freq_cm * CM
omega_d = omega_h / np.sqrt(2)
strength = 4 * (barrier / omega_h)**2
for ratio in (0.8, 1.0):
    q = np.sqrt(strength * ratio)
    start = np.exp(10j * q)
    sol = solve_ivp(lambda s, y: [y[1], strength * (1 / np.cosh(s)**2 - ratio) * y[0]],
                    (10, -10), [start, 1j * q * start], method="DOP853",
                    rtol=1e-9, atol=1e-10)
    psi, dpsi = sol.y[:, -1]
    incoming = abs(psi + dpsi / (1j * q)) / 2
    assert abs(incoming**-2 / transmission(ratio * barrier, omega_h) - 1) < 2e-3
kappa_h, kappa_d = tunnelling(omega_h, T_source), tunnelling(omega_d, T_source)
assert kappa_h > kappa_d > 1


def d2_share(slowing):
    a, g = rate("alpha", T_source) / slowing, rate("gamma", T_source)
    return g / (a + g)


# ---------- output ----------
k_source = total(T_source)
half_source = np.log(2) / k_source
half_beta = np.log(2) / (k_source + rate("beta", T_source))
for r in counts:
    print(f"{r}: alpha, beta, gamma H = {counts[r]}")
print(f"D in neopentane, alpha route: {deuterium_alpha_route}")
print(f"D in neopentane, gamma route: {deuterium_gamma_route}")
for r in counts:
    print(f"HMg-{r} frozen homolysis energy: {bond[r]:.2f} eV")
print(f"methyl radical flattening energy: {relaxation:.2f} eV")
print(f"HMgC2H5 -> HMgH + C2H4 energy: {elimination:.2f} eV")
print(f"largest radical <S^2>: {max(spin_squares):.3f}")
print(f"separated-pair energy mismatch: {far_error:.5f} eV")
for r, (H, S) in routes.items():
    print(f"{r}: H = {H:.2f} eV, S = {S:.0f} k_B")
print(f"source and hot-zone temperature: {T_source:.0f}, {T_hot:.0f} K")
for r in routes:
    print(f"k_{r} at source: {rate(r, T_source):.2e} 1/s")
print(f"source half-life with beta route: {half_beta:.1f} s")
print(f"source half-life without beta route: {half_source / 86400:.1f} days")
print(f"lifetime gain at source: {half_source / half_beta:.2e}")
print(f"loss in 30 days at source: {100 * (1 - np.exp(-k_source * 30 * 86400)):.0f} %")
print(f"hot-zone half-life without beta route: {np.log(2) / total(T_hot):.2f} s")
for T in (T_source, T_hot, T_test):
    a, g, h = 100 * shares(T)
    print(f"{T:.0f} K shares alpha, gamma, homolysis: {a:.1f}, {g:.1f}, {h:.2g} %")
print(f"apparent activation energy, 330 K: {apparent(T_source):.3f} eV")
print(f"apparent activation energy, 700 K: {apparent(T_test):.3f} eV")
print(f"lifetime gain at 700 K: {gain_test:.0f}")
print(f"same gain, random waiting times: {sampled_gain:.0f}")
print(f"alpha-homolysis crossover: {T_cross:.0f} K")
print(f"C-H stretch and well depth: {stretch_cm:.0f} cm^-1, {well_eV:.1f} eV")
print(f"zero-point shift, harmonic: {zero_shift:.0f} cm^-1")
print(f"zero-point shift, Morse: {morse_shift:.0f} cm^-1")
print(f"k_H/k_D of alpha route at source: {kie:.1f}")
print(f"gamma share of neopentane, no label: {100 * d2_share(1):.1f} %")
print(f"d2 share with label: {100 * d2_share(kie):.1f} %")
print(f"d2 share, label and tunnelling: {100 * d2_share(kie * kappa_h / kappa_d):.1f} %")
print(f"imaginary frequency for H: {freq_cm:.0f} cm^-1")
print(f"tunnelling factor at source, H and D: {kappa_h:.2f}, {kappa_d:.2f}")
print(f"rate factor for 0.05 eV barrier error: {np.exp(0.05 / (KB * T_source)):.1f}")
print(f"rate factor for source 10 K hotter: {total(T_source + 10) / k_source:.1f}")
print(f"break-even wall fraction, 0.20 eV: {np.exp(-0.20 / (KB * T_source)):.1e}")
print("verified")
```

Output:

```
methyl: alpha, beta, gamma H = [3, 0, 0]
ethyl: alpha, beta, gamma H = [2, 3, 0]
neopentyl: alpha, beta, gamma H = [2, 0, 9]
D in neopentane, alpha route: 3
D in neopentane, gamma route: 2
HMg-methyl frozen homolysis energy: 2.90 eV
HMg-ethyl frozen homolysis energy: 2.62 eV
HMg-neopentyl frozen homolysis energy: 2.75 eV
methyl radical flattening energy: 0.28 eV
HMgC2H5 -> HMgH + C2H4 energy: 1.12 eV
largest radical <S^2>: 0.762
separated-pair energy mismatch: -0.00002 eV
beta: H = 0.85 eV, S = -3 k_B
alpha: H = 1.15 eV, S = -4 k_B
gamma: H = 1.20 eV, S = -5 k_B
homolysis: H = 1.90 eV, S = 8 k_B
source and hot-zone temperature: 330, 500 K
k_beta at source: 3.57e-02 1/s
k_alpha at source: 3.45e-07 1/s
k_gamma at source: 2.18e-08 1/s
k_homolysis at source: 1.97e-13 1/s
source half-life with beta route: 19.4 s
source half-life without beta route: 21.9 days
lifetime gain at source: 9.75e+04
loss in 30 days at source: 61 %
hot-zone half-life without beta route: 1.27 s
330 K shares alpha, gamma, homolysis: 94.0, 6.0, 5.4e-05 %
500 K shares alpha, gamma, homolysis: 89.3, 10.3, 0.4 %
700 K shares alpha, gamma, homolysis: 55.3, 8.9, 36 %
apparent activation energy, 330 K: 1.181 eV
apparent activation energy, 700 K: 1.484 eV
lifetime gain at 700 K: 218
same gain, random waiting times: 218
alpha-homolysis crossover: 725 K
C-H stretch and well depth: 2900 cm^-1, 4.6 eV
zero-point shift, harmonic: 385 cm^-1
zero-point shift, Morse: 379 cm^-1
k_H/k_D of alpha route at source: 5.4
gamma share of neopentane, no label: 6.0 %
d2 share with label: 25.4 %
d2 share, label and tunnelling: 43.5 %
imaginary frequency for H: 1200 cm^-1
tunnelling factor at source, H and D: 4.32, 1.91
rate factor for 0.05 eV barrier error: 5.8
rate factor for source 10 K hotter: 3.4
break-even wall fraction, 0.20 eV: 8.8e-04
verified
```
